# Photocapacitance of an initially filled trap: what slope and plateau determine: a numerical check

```python
"""
Photocapacitance of an initially filled trap in an n-type Schottky diode.
Result under test, for negligible thermal emission:
  initial slope of emptied-trap density p:  N_T * flux * sigma_n
  plateau of p:  N_T * r / (1 + r),  r = sigma_n / sigma_p
sigma_n: photoionisation cross-section, trap -> conduction band
sigma_p: photoionisation cross-section, valence band -> empty trap,
  taken as independent of the electric field
N_T: trap density; N_0: net positive charge density with all traps full
W: depletion width; lam: edge layer in which free electrons keep traps full
Lengths are in cm and energies in eV unless a name says otherwise.
Material parameters are round, rough values for the gold acceptor in silicon.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

q = sc.e
kB = sc.k / sc.e                       # eV/K
eps = 11.7 * sc.epsilon_0 / 100        # F/cm
T = 90.0
N_0, N_T = 1.0e15, 2.0e13              # cm^-3
V_total, area = 20.0, 0.01             # V (applied plus built-in), cm^2
flux, sig_n, sig_p = 1.0e15, 4.0e-17, 6.0e-17
photon, gap, depth_trap = 0.70, 1.165, 0.55
donor_level_above_valence = 0.35       # second level of the same centre
capture_n, capture_p = 1e-16, 1e-14    # thermal capture cross-sections, cm^2
v_drift = 1e7                          # cm/s
breakdown_field = 0.3                  # MV/cm, rough


def v_thermal(temp):
    return 100 * np.sqrt(3 * sc.k * temp / (0.26 * sc.m_e))


def emptied(times, sn, sp, phi, nt, filling=1.0, en=0.0, ep=0.0):
    """Integrate the occupation equation numerically; return p(t)."""
    def rate(t, f):
        return -(phi * sn + en) * f + (phi * sp + ep) * (1 - f)
    sol = solve_ivp(rate, (0, times[-1]), [filling], t_eval=times,
                    method="DOP853", rtol=1e-11, atol=1e-13)
    assert sol.success
    return nt * (1 - sol.y[0])


def start_slope(values, h):
    return (-3 * values[0] + 4 * values[1] - values[2]) / (2 * h)


k_opt = flux * (sig_n + sig_p)
r_true = sig_n / sig_p
h = 0.01
short = np.array([0, h, 2 * h])

# Slope is blind to sigma_p; plateau is blind to flux and common scale.
for factor in (0.0, 1.0, 10.0):
    s = start_slope(emptied(short, sig_n, factor * sig_p, flux, N_T), h)
    assert abs(s / (N_T * flux * sig_n) - 1) < 1e-4
for scale_sigma, scale_flux in ((1, 1), (3, 1), (1, 5)):
    end = 30 / (k_opt * scale_sigma * scale_flux)
    p_end = emptied(np.array([0, end]), scale_sigma * sig_n,
                    scale_sigma * sig_p, scale_flux * flux, N_T)[-1]
    assert abs(p_end / (N_T * r_true / (1 + r_true)) - 1) < 1e-7

# Full time course, and two different parameter sets giving one transient.
times = np.linspace(0, 60, 61)
p_ode = emptied(times, sig_n, sig_p, flux, N_T)
p_formula = N_T * sig_n / (sig_n + sig_p) * (1 - np.exp(-k_opt * times))
assert np.max(abs(p_ode - p_formula)) < 1e-8 * N_T
N_T_other = 1.25 * N_T
sn_other = sig_n * N_T / N_T_other
sp_other = sig_n + sig_p - sn_other
p_other = emptied(times, sn_other, sp_other, flux, N_T_other)
assert np.max(abs(p_other - p_ode)) < 1e-8 * N_T

# Incomplete filling and thermal emission spoil the isolation of sigma_n.
f0, en_test, ep_test = 0.98, 0.003, 0.002
s_mixed = start_slope(emptied(short, sig_n, sig_p, flux, N_T, f0,
                              en_test, ep_test), h)
s_expected = N_T * ((flux * sig_n + en_test) * f0
                    - (flux * sig_p + ep_test) * (1 - f0))
assert abs(s_mixed / s_expected - 1) < 1e-4
s_partial = start_slope(emptied(short, sig_n, sig_p, flux, N_T, f0), h)
fill_error = s_partial / (N_T * flux * sig_n) - 1
chord_time = 1.0
p_chord = emptied(np.array([0, chord_time]), sig_n, sig_p, flux, N_T)[-1]
chord_error = p_chord / chord_time / (N_T * flux * sig_n) - 1
assert abs(chord_error + k_opt * chord_time / 2) < 2e-3

# Free electrons in the neutral region, with partial dopant freeze-out.
Nc = 2.8e19 * (T / 300) ** 1.5
n1 = Nc / 2 * np.exp(-0.045 / (kB * T))
b = N_T + n1
n_free = (-b + np.sqrt(b * b + 4 * n1 * N_0)) / 2
c_n = capture_n * v_thermal(T)


def edge_layer(rate):
    bending = kB * T * np.log(c_n * n_free / rate)
    return np.sqrt(2 * eps * bending / (q * N_0)), bending


lam, bend_lam = edge_layer(k_opt)
W0 = np.sqrt(2 * eps * V_total / (q * N_0))
C0 = eps * area / W0


def capacitance_poisson(p):
    """Find W from the field integral at fixed voltage, lam fully grown."""
    def excess(W):
        a = W - lam
        inner = quad(lambda x: N_0 * (W - x) + p * (a - x), 0, a)[0]
        outer = quad(lambda x: N_0 * (W - x), a, W)[0]
        return q / eps * (inner + outer) - V_total
    W = brentq(excess, 0.5 * W0, 1.1 * W0, xtol=1e-18, rtol=1e-14)
    return eps * area / W


def density_from_capacitance(C, layer):
    W = eps * area / C
    return N_0 * (W0 ** 2 - W ** 2) / (W - layer) ** 2


hc = 0.05
p_short = emptied(np.array([0, hc, 2 * hc]), sig_n, sig_p, flux, N_T)
C_short = np.array([capacitance_poisson(p) for p in p_short])
slope_C = start_slope(C_short, hc)
edge_factor = (1 - lam / W0) ** 2
slope_C_formula = C0 * edge_factor * N_T * flux * sig_n / (2 * N_0)
assert abs(slope_C / slope_C_formula - 1) < 2e-4
p_inf = N_T * r_true / (1 + r_true)
C_inf = capacitance_poisson(p_inf)
assert abs(density_from_capacitance(C_inf, lam) / p_inf - 1) < 1e-7


def depth_resolved(sn, sp):
    """Simulated experiment: recapture in the electron tail, moving edge."""
    x = np.linspace(0, W0, 4001)
    weight = x * (x[1] - x[0])
    weight[-1] /= 2
    dt, steps = 0.02, 7500
    p, W = np.zeros_like(x), W0
    C = np.empty(steps + 1)
    C[0] = C0
    for i in range(steps):
        bending = q * N_0 * np.maximum(W - x, 0) ** 2 / (2 * eps)
        K = flux * (sn + sp) + c_n * n_free * np.exp(-bending / (kB * T))
        p_eq = N_T * flux * sn / K
        p = p_eq + (p - p_eq) * np.exp(-K * dt)
        W = np.sqrt(W0 ** 2 - 2 * np.dot(weight, p) / N_0)
        C[i + 1] = eps * area / W
    return dt * np.arange(steps + 1), C


def read_out(t, C, layer):
    """Slope from a quadratic through the origin over 2 s; plateau at end."""
    p = density_from_capacitance(C, layer)
    m = t <= 2.0
    basis = np.column_stack([t[m], t[m] ** 2])
    slope = np.linalg.lstsq(basis, p[m], rcond=None)[0][0]
    P = p[-1] / N_T
    return slope / (N_T * flux), P / (1 - P)


t_sim, C_sim = depth_resolved(sig_n, sig_p)
sn_est, r_est = read_out(t_sim, C_sim, lam)
sn_naive, r_naive = read_out(t_sim, C_sim, 0.0)
t_two, C_two = depth_resolved(sig_n, 2 * sig_p)
lam_two = edge_layer(flux * (sig_n + 2 * sig_p))[0]
sn_two, r_two = read_out(t_two, C_two, lam_two)
# Tolerances cover the slow drift of the edge layer during the transient.
# Simulation and lambda formula share the same parabolic band bending, so
# their agreement does not test that approximation.
assert abs(sn_est / sig_n - 1) < 0.05
assert abs(r_est / r_true - 1) < 0.03
assert abs(sn_two / sn_est - 1) < 0.03
assert abs(r_two / r_est - 0.5) < 0.02
assert abs(sn_naive / sig_n - 1) > abs(sn_est / sig_n - 1)

# Effect of a trap density taken 5 % too high.
P_bad = p_inf / (1.05 * N_T)
r_bad_error = P_bad / (1 - P_bad) / r_true - 1
tiny = 1e-5
P_tiny = p_inf / ((1 + tiny) * N_T)
gain = (P_tiny / (1 - P_tiny) / r_true - 1) / tiny
assert abs(gain + 1 / (1 - p_inf / N_T)) < 1e-3

# Sizes of neglected effects.
# Coulomb lowering also acts on the hole threshold. It makes sigma_p vary
# with depth, which the model leaves out, and the ratio recovered from a
# real plateau could then be far too low.
field = 2 * V_total / W0                               # V/cm, maximum
pf = np.sqrt(q * field / (np.pi * eps))                # eV, Coulomb lowering
F_SI, m_t = field * 100, 0.2 * sc.m_e
tunnel = (4 * np.sqrt(2 * m_t) * (depth_trap * q) ** 1.5
          / (3 * q * sc.hbar * F_SI))
photo_tunnel = ((q * F_SI * sc.hbar) ** 2 / (2 * m_t)) ** (1 / 3) / q
hole_depth = gap - depth_trap
second_threshold = gap - donor_level_above_valence - pf


def thermal_sum(temp):
    s = (temp / 300) ** 1.5 * v_thermal(temp)
    electron = capture_n * 2.8e19 * s * np.exp(-depth_trap / (kB * temp))
    hole = capture_p * 2.7e19 * s * np.exp(-(hole_depth - pf) / (kB * temp))
    return electron + hole


T_limit = brentq(lambda u: np.log(thermal_sum(u) / (0.01 * k_opt)), 90, 320)
hole_density = flux * sig_p * p_inf * W0 / v_drift
hole_recapture = capture_p * v_thermal(T) * hole_density / k_opt
absorbed = (sig_n + sig_p) * N_T * W0
assert max(depth_trap, hole_depth) < photon < second_threshold
assert thermal_sum(T) < 1e-6 * k_opt and hole_recapture < 1e-2
assert field / 1e6 < breakdown_field and tunnel > 50 and absorbed < 1e-3


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Temperature", f"{T:.0f}", "K")
show("Net charge density N_0, traps full", f"{N_0:.2e}", "cm^-3")
show("Trap density N_T", f"{N_T:.2e}", "cm^-3")
show("Total voltage across depletion layer", f"{V_total:.1f}", "V")
show("Diode area", f"{area:.3f}", "cm^2")
show("Relative permittivity", f"{eps * 100 / sc.epsilon_0:.1f}")
show("Photon energy", f"{photon:.2f}", "eV")
show("Photon flux", f"{flux:.2e}", "cm^-2 s^-1")
show("Input sigma_n", f"{sig_n:.2e}", "cm^2")
show("Input sigma_p", f"{sig_p:.2e}", "cm^2")
show("Band gap", f"{gap:.3f}", "eV")
show("Electron threshold", f"{depth_trap:.3f}", "eV")
show("Hole threshold at zero field", f"{hole_depth:.3f}", "eV")
show("Optical rate k", f"{k_opt:.4f}", "s^-1")
show("Time constant 1/k", f"{1 / k_opt:.2f}", "s")
show("Initial slope dp/dt", f"{N_T * flux * sig_n:.3e}", "cm^-3 s^-1")
show("Plateau p", f"{p_inf:.3e}", "cm^-3")
show("Plateau fraction P", f"{p_inf / N_T:.4f}")
show("True ratio sigma_n/sigma_p", f"{r_true:.4f}")
show("Same transient, other N_T", f"{N_T_other:.2e}", "cm^-3")
show("Same transient, other sigma_n", f"{sn_other:.2e}", "cm^2")
show("Same transient, other sigma_p", f"{sp_other:.2e}", "cm^2")
show("Free-electron density, neutral region", f"{n_free:.3e}", "cm^-3")
show("Electron capture coefficient c_n", f"{c_n:.3e}", "cm^3/s")
show("Capture time in neutral region", f"{1e6 / (c_n * n_free):.3f}", "us")
show("Band bending at edge of filled layer", f"{bend_lam:.4f}", "eV")
show("Filled edge layer lambda", f"{lam * 1e7:.1f}", "nm")
show("Depletion width W_0", f"{W0 * 1e7:.1f}", "nm")
show("Edge factor (1-lambda/W_0)^2", f"{edge_factor:.4f}")
show("Dark capacitance C_0", f"{C0 * 1e12:.3f}", "pF")
show("Capacitance slope extrapolated back to start", f"{slope_C * 1e15:.3f}", "fF/s")
show("Plateau capacitance change", f"{(C_inf - C0) * 1e15:.2f}", "fF")
show("Simulated experiment, sigma_n", f"{sn_est:.3e}", "cm^2")
show("Simulated experiment, ratio", f"{r_est:.4f}")
show("Error of that sigma_n", f"{100 * (sn_est / sig_n - 1):.2f}", "%")
show("Error of that ratio", f"{100 * (r_est / r_true - 1):.2f}", "%")
show("sigma_n if lambda is ignored", f"{sn_naive:.3e}", "cm^2")
show("Ratio if lambda is ignored", f"{r_naive:.4f}")
show("sigma_p doubled: recovered sigma_n", f"{sn_two:.3e}", "cm^2")
show("sigma_p doubled: recovered ratio", f"{r_two:.4f}")
show("Slope error, 1 s chord", f"{100 * chord_error:.2f}", "%")
show("Slope error, 98 % initial filling", f"{100 * fill_error:.2f}", "%")
show("sigma_n error, N_T 5 % high", f"{100 * (1 / 1.05 - 1):.2f}", "%")
show("Ratio error, N_T 5 % high", f"{100 * r_bad_error:.2f}", "%")
show("Thermal emission, both carriers, at maximum field", f"{thermal_sum(T):.1e}", "s^-1")
show("Temperature where it is 1 % of k", f"{T_limit:.0f}", "K")
show("Maximum field", f"{field / 1e6:.4f}", "MV/cm")
show("Rough breakdown field", f"{breakdown_field:.1f}", "MV/cm")
show("Coulomb threshold lowering", f"{pf:.4f}", "eV")
show("Lowered threshold of second level", f"{second_threshold:.3f}", "eV")
show("Tunnelling exponent from trap", f"{tunnel:.0f}")
show("Photon-assisted tunnelling energy", f"{photo_tunnel:.4f}", "eV")
show("Hole recapture rate over k", f"{hole_recapture:.1e}")
show("Fraction of light absorbed in depletion layer, upper bound", f"{absorbed:.1e}")
print("all assertions hold")
```

Output:

```
Temperature: 90 K
Net charge density N_0, traps full: 1.00e+15 cm^-3
Trap density N_T: 2.00e+13 cm^-3
Total voltage across depletion layer: 20.0 V
Diode area: 0.010 cm^2
Relative permittivity: 11.7
Photon energy: 0.70 eV
Photon flux: 1.00e+15 cm^-2 s^-1
Input sigma_n: 4.00e-17 cm^2
Input sigma_p: 6.00e-17 cm^2
Band gap: 1.165 eV
Electron threshold: 0.550 eV
Hole threshold at zero field: 0.615 eV
Optical rate k: 0.1000 s^-1
Time constant 1/k: 10.00 s
Initial slope dp/dt: 8.000e+11 cm^-3 s^-1
Plateau p: 8.000e+12 cm^-3
Plateau fraction P: 0.4000
True ratio sigma_n/sigma_p: 0.6667
Same transient, other N_T: 2.50e+13 cm^-3
Same transient, other sigma_n: 3.20e-17 cm^2
Same transient, other sigma_p: 6.80e-17 cm^2
Free-electron density, neutral region: 8.848e+14 cm^-3
Electron capture coefficient c_n: 1.255e-09 cm^3/s
Capture time in neutral region: 0.901 us
Band bending at edge of filled layer: 0.1258 eV
Filled edge layer lambda: 403.4 nm
Depletion width W_0: 5085.6 nm
Edge factor (1-lambda/W_0)^2: 0.8477
Dark capacitance C_0: 20.370 pF
Capacitance slope extrapolated back to start: 6.907 fF/s
Plateau capacitance change: 68.91 fF
Simulated experiment, sigma_n: 4.072e-17 cm^2
Simulated experiment, ratio: 0.6670
Error of that sigma_n: 1.79 %
Error of that ratio: 0.05 %
sigma_n if lambda is ignored: 3.451e-17 cm^2
Ratio if lambda is ignored: 0.5128
sigma_p doubled: recovered sigma_n: 4.046e-17 cm^2
sigma_p doubled: recovered ratio: 0.3335
Slope error, 1 s chord: -4.84 %
Slope error, 98 % initial filling: -5.00 %
sigma_n error, N_T 5 % high: -4.76 %
Ratio error, N_T 5 % high: -7.69 %
Thermal emission, both carriers, at maximum field: 6.3e-20 s^-1
Temperature where it is 1 % of k: 181 K
Maximum field: 0.0787 MV/cm
Rough breakdown field: 0.3 MV/cm
Coulomb threshold lowering: 0.0622 eV
Lowered threshold of second level: 0.753 eV
Tunnelling exponent from trap: 158
Photon-assisted tunnelling energy: 0.0228 eV
Hole recapture rate over k: 3.1e-05
Fraction of light absorbed in depletion layer, upper bound: 1.0e-06
all assertions hold
```
